# Klein–Nishina scattering of polarized and unpolarized photons: test program

```python
# Result under test: Klein-Nishina scattering of a photon by a free electron
# at rest, for linear polarizations e, e' and averaged/summed electron spin:
#   dsigma/dOmega = (r^2/4)(w'/w)^2 [w/w' + w'/w - 2 + 4(e.e')^2],
# its unpolarized form, its integral over angle and both energy limits.
# Atomic units inside: c = 1/alpha, rest energy c^2, r = 1/c^2 (bohr),
# w and w' = photon energies before and after, x = w/c^2.
# Reference side: explicit second-order sum over Dirac eigenstates with a
# filled negative-energy sea, numerical energy conservation and Jacobian.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq

mp.mp.dps = 40
C = 1.0 / const.fine_structure
REST = C**2
RADIUS = 1.0 / C**2
HARTREE_EV = const.physical_constants['Hartree energy in eV'][0]
BOHR_A = const.physical_constants['Bohr radius'][0] * 1e10
AREA = BOHR_A**2
THOMSON = 8 * np.pi * RADIUS**2 / 3

PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
ALPHA = np.array([np.kron([[0, 1], [1, 0]], s) for s in PAULI])
BETA = np.diag([1.0, 1.0, -1.0, -1.0])
Z = np.array([0.0, 0.0, 1.0])


def alpha_dot(v):
    return np.einsum('i,ijk->jk', v, ALPHA)


def sigma_dot(v):
    return np.einsum('i,ijk->jk', v, PAULI)


def dirac(cp):
    return alpha_dot(cp) + REST * BETA


def direction(theta, phi):
    return np.array([np.sin(theta) * np.cos(phi),
                     np.sin(theta) * np.sin(phi), np.cos(theta)])


def polarizations(k_out):
    """Perpendicular and in-plane unit vectors, incoming and outgoing."""
    perp = np.cross(Z, k_out)
    perp = perp / np.linalg.norm(perp)
    return [perp, np.cross(perp, Z)], [perp, np.cross(perp, k_out)]


def electron_energy(w, w_out, k_out):
    q = w * Z - w_out * k_out
    return np.sqrt(REST**2 + q @ q)


def scattered_energy(w, k_out):
    def balance(v):
        return v + electron_energy(w, v, k_out) - REST - w
    return brentq(balance, 0.0, w, xtol=1e-14 * w, rtol=1e-14)


def amplitudes(w, k_out, e_in, e_out):
    """Parts of the amplitude from positive and negative energy states."""
    v = scattered_energy(w, k_out)
    e_fin = electron_energy(w, v, k_out)
    u_in = np.eye(4)[:, :2]
    u_fin = np.linalg.eigh(dirac(w * Z - v * k_out))[1][:, 2:]
    a_in, a_out = alpha_dot(e_in), alpha_dot(e_out)
    parts = [np.zeros((2, 2), complex), np.zeros((2, 2), complex)]
    cases = [(w * Z, a_in, a_out, REST + w, -(v + e_fin)),
             (-v * k_out, a_out, a_in, REST - v, w - e_fin)]
    for cp, first, second, e_avail, e_hole in cases:
        levels, states = np.linalg.eigh(dirac(cp))
        for level, state in zip(levels, states.T):
            left = u_fin.conj().T @ second @ state
            right = state.conj() @ first @ u_in
            product = np.outer(left, right)
            if level > 0:
                parts[0] += product / (e_avail - level)
            else:  # pair made first, hole filled later: exchange sign
                parts[1] -= product / (e_hole - abs(level))
    return v, u_fin, parts[0], parts[1]


def cross_dirac(w, k_out, e_in, e_out, positive_only=False):
    """Golden rule with box volume, flux and density of final states."""
    v, _, pos, neg = amplitudes(w, k_out, e_in, e_out)
    total = pos if positive_only else pos + neg
    volume = 7.0
    coupling = 2 * np.pi * C**2 / (volume * np.sqrt(w * v))
    h = 1e-3 * v
    jac = 1 + (electron_energy(w, v + h, k_out)
               - electron_energy(w, v - h, k_out)) / (2 * h)
    density = volume * v**2 / ((2 * np.pi * C)**3 * jac)
    mean_square = 0.5 * np.sum(abs(coupling * total)**2)
    return 2 * np.pi * mean_square * density / (C / volume)


def unpolarized_dirac(w, k_out):
    ins, outs = polarizations(k_out)
    return 0.5 * sum(cross_dirac(w, k_out, a, b) for a in ins for b in outs)


def compton(w, cos_t):
    return w / (1 + w / REST * (1 - cos_t))


def bracket(w, cos_t, overlap):
    v = compton(w, cos_t)
    return w / v + v / w - 2 + 4 * overlap**2


def kn_polarized(w, cos_t, overlap):
    ratio = compton(w, cos_t) / w
    return RADIUS**2 / 4 * ratio**2 * bracket(w, cos_t, overlap)


def kn_unpolarized(w, cos_t):
    s = compton(w, cos_t) / w
    return RADIUS**2 / 2 * s**2 * (s + 1 / s - 1 + cos_t**2)


def total_ratio(x):
    """Closed form of sigma / sigma_Thomson."""
    x = mp.mpf(x)
    log = mp.log(1 + 2 * x)
    curly = ((1 - 2 / x - 2 / x**2) * log + 4 / x
             + 2 * x * (1 + x) / (1 + 2 * x)**2)
    return 3 * curly / (8 * x)


def log_ratio(x):
    return 3 * (np.log(2 * x) + 0.5) / (8 * x)


# Exchange sign of the two orders of filling, from fermion matrices.
lower, parity, one = np.array([[0, 1], [0, 0]]), np.diag([1, -1]), np.eye(2)
b_i = np.kron(np.kron(lower, one), one)
b_f = np.kron(np.kron(parity, lower), one)
b_n = np.kron(np.kron(parity, parity), lower)
start = np.kron(np.kron([0, 1], [1, 0]), [0, 1])  # i and n full, f empty
pair_first = b_n.T @ b_i @ b_f.T @ b_n @ start
direct = b_f.T @ b_i @ start
assert np.linalg.norm(direct) > 0.5 and np.allclose(pair_first, -direct)

# State sum against the reduced amplitude, spin sum and polarized formula.
rng = np.random.default_rng(4)
worst = 0.0
for x in (0.05, 0.3, 2.0, 6.0):
    w = x * REST
    k = direction(rng.uniform(0.4, 2.8), rng.uniform(0, 6))
    ins, outs = polarizations(k)
    a, b = rng.uniform(0, 6, 2)
    e1 = np.cos(a) * ins[0] + np.sin(a) * ins[1]
    e2 = np.cos(b) * outs[0] + np.sin(b) * outs[1]
    v, u_fin, pos, neg = amplitudes(w, k, e1, e2)
    cos_t, dot = k[2], e1 @ e2
    assert abs(v / compton(w, cos_t) - 1) < 1e-10
    A1, A2 = alpha_dot(e1), alpha_dot(e2)
    core = 2 * dot * np.eye(4) + A2 @ alpha_dot(Z) @ A1
    core = core + A1 @ alpha_dot(k) @ A2
    reduced = (u_fin.conj().T @ core)[:, :2] / (2 * REST)
    assert np.allclose(pos + neg, reduced, rtol=1e-8, atol=1e-9 / REST)
    q = w * Z - v * k
    D = electron_energy(w, v, k) + REST
    V = (e2 @ Z) * e1 + (e1 @ k) * e2 - dot * (Z + k)
    S = e2 @ np.cross(Z - k, e1)
    cross_term = (e2 @ Z) * (e1 @ k)
    assert np.isclose(q @ V, (w - v) * (cross_term - dot * (1 + cos_t)))
    assert np.isclose(V @ V + S**2, 2 * (1 - cos_t) + 4 * dot**2 * cos_t
                      - 4 * dot * cross_term)
    M = 2 * dot * np.eye(2) + sigma_dot(q) @ (
        sigma_dot(V) + 1j * S * np.eye(2)) / D
    norm = (D / (2 * (D - REST))) / (4 * REST**2)
    spin_sum = 0.5 * np.sum(abs(M)**2)
    assert np.isclose(norm * spin_sum, 0.5 * np.sum(abs(pos + neg)**2))
    assert np.isclose(spin_sum, 2 * REST / D * bracket(w, cos_t, dot))
    h = 1e-3 * v
    jac = 1 + (electron_energy(w, v + h, k)
               - electron_energy(w, v - h, k)) / (2 * h)
    assert abs(jac * v * (D - REST) / (REST * w) - 1) < 2e-6
    ref = cross_dirac(w, k, e1, e2)
    worst = max(worst, abs(ref / kn_polarized(w, cos_t, dot) - 1))
assert worst < 2e-6  # limited by the finite-difference Jacobian

# Polarized beam, final polarization unobserved: azimuthal dependence.
w = 0.7 * REST
theta, phi = 1.1, 0.6
k = direction(theta, phi)
x_axis = np.array([1.0, 0.0, 0.0])
ref = sum(cross_dirac(w, k, x_axis, e) for e in polarizations(k)[1])
s = compton(w, k[2]) / w
azimuthal = RADIUS**2 / 2 * s**2 * (
    s + 1 / s - 2 * np.sin(theta)**2 * np.cos(phi)**2)
assert abs(ref / azimuthal - 1) < 2e-6

# Angular integral of the state sum against the closed total.
nodes, weights = np.polynomial.legendre.leggauss(24)
for x in (0.2, 2.0):
    ref = 2 * np.pi * sum(
        g * unpolarized_dirac(x * REST, direction(np.arccos(u), 0.3))
        for u, g in zip(nodes, weights))
    assert abs(ref / THOMSON / float(total_ratio(x)) - 1) < 2e-6

# Low energy: exact coefficients from the integrand, then the closed form.
X, U = sp.symbols('x u', real=True)
rho = 1 / (1 + X * (1 - U))
integrand = sp.Rational(3, 8) * rho**2 * (rho + 1 / rho - 1 + U**2)
coef = []
for n in range(3):
    term = sp.expand(sp.diff(integrand, X, n).subs(X, 0))
    coef.append(sp.integrate(term, (U, -1, 1)) / sp.factorial(n))
assert coef == [1, -2, sp.Rational(26, 5)]
small = mp.mpf('1e-6')
second = (total_ratio(small) - 1 + 2 * small) / small**2
assert abs(second - mp.mpf(26) / 5) < 1e-4
k60 = direction(np.pi / 3, 0.3)
x = 1e-4
thomson60 = RADIUS**2 / 2 * (1 + k60[2]**2)
slope = (unpolarized_dirac(x * REST, k60) / thomson60 - 1) / x
assert abs(slope + 2 * (1 - k60[2])) < 2e-3  # next order is about 1e-4

# Positive-energy states alone, in the gauge used here (no scalar potential,
# polarizations transverse in the electron's initial rest frame): cross
# section vanishes as x squared.
ins, outs = polarizations(k60)


def positive_fraction(x):
    args = (x * REST, k60, ins[0], outs[0])
    return cross_dirac(*args, positive_only=True) / cross_dirac(*args)


frac1, frac2 = positive_fraction(1e-3), positive_fraction(2e-3)
assert frac1 < 1e-5 and abs(frac2 / frac1 - 4) < 0.05

# High energy: quadrature of the angular law in the variable log(w/w').
big = mp.mpf(10)**4


def log_integrand(y):
    t = mp.exp(y)
    cos_t = 1 - (t - 1) / big
    return (t + 1 / t - 1 + cos_t**2) / t


end = mp.log(1 + 2 * big)
lower_half = mp.quad(log_integrand, mp.linspace(0, end / 2, 5))
upper_half = mp.quad(log_integrand, mp.linspace(end / 2, end, 5))
rest = lower_half + upper_half - mp.log(2 * big) - mp.mpf(1) / 2
expected = (mp.mpf(9) / 2 - 2 * mp.log(2 * big)) / big
assert abs(rest / expected - 1) < 0.01
assert abs(upper_half - end / 2) < 2e-3
assert abs(total_ratio(big) * 8 * big / 3 - lower_half - upper_half) < 1e-12

# Worked example.
energy_ev = 1.0e5
w = energy_ev / HARTREE_EV
x = w / REST
cos_t = k60[2]
v = compton(w, cos_t)
print(f"speed of light c = {C:.6f} a.u.")
print(f"electron rest energy = {REST * HARTREE_EV:.2f} eV")
print(f"classical electron radius = {RADIUS * BOHR_A:.6e} angstrom")
print(f"Thomson total cross section = {THOMSON * AREA:.6e} angstrom^2")
print(f"example photon energy = {energy_ev:.1f} eV")
print(f"x = photon energy / rest energy = {x:.6f} (no unit)")
print(f"scattering angle = {np.degrees(np.arccos(cos_t)):.1f} degrees")
print(f"scattered photon energy = {v * HARTREE_EV:.2f} eV")
print(f"electron kinetic energy = {(w - v) * HARTREE_EV:.2f} eV")
print(f"ratio w'/w = {v / w:.6f}, squared = {(v / w)**2:.6f} (no unit)")
print(f"w/w' + w'/w - 2 = {bracket(w, cos_t, 0):.6f} (no unit)")
print("Polarized dsigma/dOmega at this angle, angstrom^2/sr:")
names = ['perpendicular', 'in-plane']
for i in range(2):
    for j in range(2):
        dot = ins[i] @ outs[j]
        value = kn_polarized(w, cos_t, dot) * AREA
        ref = cross_dirac(w, k60, ins[i], outs[j]) * AREA
        assert abs(ref / value - 1) < 1e-5
        print(f" {names[i]} to {names[j]}: e.e' = {abs(dot):.3f},"
              f" formula {value:.5e}, state sum {ref:.5e}")
unpol = kn_unpolarized(w, cos_t)
print(f"unpolarized formula = {unpol * AREA:.5e} angstrom^2/sr")
print(f"unpolarized Thomson = {thomson60 * AREA:.5e} angstrom^2/sr")
print(f"their ratio = {unpol / thomson60:.6f} (no unit)")
sigma = float(total_ratio(x)) * THOMSON
print(f"total cross section = {sigma * AREA:.6e} angstrom^2"
      f" = {sigma:.6e} bohr^2")
print(f"1 - 2x = {1 - 2 * x:.6f}, with 26x^2/5:"
      f" {1 - 2 * x + 5.2 * x * x:.6f} (no unit)")
print("Total/Thomson: closed form, then limit 1-2x or logarithm (no unit)")
for power in range(3, 10):
    xe = 10.0**power / HARTREE_EV / REST
    exact = float(total_ratio(xe))
    label, limit = ('1-2x', 1 - 2 * xe) if power < 6 else (
        'log', log_ratio(xe))
    print(f" 1e{power} eV: x = {xe:.5e}, total/Thomson = {exact:.6e},"
          f" {label} = {limit:.6e}, limit/total = {limit / exact:.5f}")
print("Positive-energy intermediate states only, perpendicular channel:")
print(f" fraction of full result at x = 0.001: {frac1:.4e} (no unit)")
print(f" fraction of full result at x = 0.002: {frac2:.4e} (no unit)")
print(f" fraction at the example energy: {positive_fraction(x):.4e} (no unit)")
half_cos = 1 - (np.exp(float(end) / 2) - 1) / float(big)
print(f"Logarithm at x = {float(big):.0f}: ln(1+2x) = {float(end):.5f}")
print(f" integral over w/w' above sqrt(1+2x): {float(upper_half):.5f}")
print(f" integral over w/w' below sqrt(1+2x): {float(lower_half):.5f}")
print(f" dividing angle = {np.degrees(np.arccos(half_cos)):.3f} degrees")
print(f"largest relative error of polarized formula = {worst:.1e} (no unit)")
print("tests ok")
```

Printed output:

```
speed of light c = 137.035999 a.u.
electron rest energy = 510998.95 eV
classical electron radius = 2.817940e-05 angstrom
Thomson total cross section = 6.652459e-09 angstrom^2
example photon energy = 100000.0 eV
x = photon energy / rest energy = 0.195695 (no unit)
scattering angle = 60.0 degrees
scattered photon energy = 91087.33 eV
electron kinetic energy = 8912.67 eV
ratio w'/w = 0.910873, squared = 0.829690 (no unit)
w/w' + w'/w - 2 = 0.008721 (no unit)
Polarized dsigma/dOmega at this angle, angstrom^2/sr:
 perpendicular to perpendicular: e.e' = 1.000, formula 6.60276e-10, state sum 6.60276e-10
 perpendicular to in-plane: e.e' = 0.000, formula 1.43641e-12, state sum 1.43641e-12
 in-plane to perpendicular: e.e' = 0.000, formula 1.43641e-12, state sum 1.43641e-12
 in-plane to in-plane: e.e' = 0.500, formula 1.66146e-10, state sum 1.66146e-10
unpolarized formula = 4.14647e-10 angstrom^2/sr
unpolarized Thomson = 4.96299e-10 angstrom^2/sr
their ratio = 0.835479 (no unit)
total cross section = 4.927485e-09 angstrom^2 = 1.759637e-08 bohr^2
1 - 2x = 0.608610, with 26x^2/5: 0.807752 (no unit)
Total/Thomson: closed form, then limit 1-2x or logarithm (no unit)
 1e3 eV: x = 1.95695e-03, total/Thomson = 9.961059e-01, 1-2x = 9.960861e-01, limit/total = 0.99998
 1e4 eV: x = 1.95695e-02, total/Thomson = 9.627573e-01, 1-2x = 9.608610e-01, limit/total = 0.99803
 1e5 eV: x = 1.95695e-01, total/Thomson = 7.407013e-01, 1-2x = 6.086098e-01, limit/total = 0.82167
 1e6 eV: x = 1.95695e+00, total/Thomson = 3.174885e-01, log = 3.572908e-01, limit/total = 1.12537
 1e7 eV: x = 1.95695e+01, total/Thomson = 7.664597e-02, log = 7.985227e-02, limit/total = 1.04183
 1e8 eV: x = 1.95695e+02, total/Thomson = 1.232404e-02, log = 1.239755e-02, limit/total = 1.00596
 1e9 eV: x = 1.95695e+03, total/Thomson = 1.679806e-03, log = 1.680987e-03, limit/total = 1.00070
Positive-energy intermediate states only, perpendicular channel:
 fraction of full result at x = 0.001: 1.8741e-07 (no unit)
 fraction of full result at x = 0.002: 7.4925e-07 (no unit)
 fraction at the example energy: 6.3765e-03 (no unit)
Logarithm at x = 10000: ln(1+2x) = 9.90354
 integral over w/w' above sqrt(1+2x): 4.95100
 integral over w/w' below sqrt(1+2x): 5.45095
 dividing angle = 9.613 degrees
largest relative error of polarized formula = 4.0e-09 (no unit)
tests ok
```
